# Intersubband absorption and Stark shift in an infinite quantum well: verification in Python

```python
# Infinite quantum well in the envelope-function model, Hartree atomic units.
# Symbols: m effective mass, L width, walls at z=0,L, x=z-L/2, F static field,
# V=F*x, lam=m*F*L^3, chi_n=sqrt(2/L) sin(n pi z/L), E_n=n^2 pi^2/(2 m L^2).
# Under test, at first order in the light field: only z-polarized,
# k-conserving, n-l odd transitions;
# z_nl=-8 n l L/(pi^2 (n^2-l^2)^2); f_ln=2m(E_n-E_l)|z_nl|^2
#   =64 n^2 l^2/(pi^2 (n^2-l^2)^3), f_12=256/(27 pi^2), sum_n f_ln=1;
# second-order Stark shift dE_n=m F^2 L^4 (n^2 pi^2-15)/(24 n^4 pi^4), dE_1=-C m F^2 L^4.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.constants import physical_constants as pc, h as planck, c as clight, e as qe

mp.mp.dps = 30
pi = np.pi
Ha_eV = pc['Hartree energy in eV'][0]
bohr_nm = pc['Bohr radius'][0]*1e9
field_kVcm = pc['atomic unit of electric field'][0]/1e5

def level(n, m, L): return n*n*pi**2/(2*m*L*L)
def x_formula(n, l, L): return -8*n*l*L/(pi**2*(n*n-l*l)**2) if (n-l) % 2 else 0.0
def f_formula(l, n): return 64*n*n*l*l/(pi**2*(n*n-l*l)**3) if (n-l) % 2 else 0.0
def stark_coef(n): return (n*n*pi**2-15)/(24*n**4*pi**4)
def matrices(M, L):
    n = np.arange(1, M+1.0)[:, None]; l = n.T
    odd = (n-l) % 2 == 1
    d = np.where(odd, n*n-l*l, 1.0)
    return np.where(odd, -8*n*l*L/(pi**2*d*d), 0), np.where(odd, 4*n*l/(L*d), 0)
C = -stark_coef(1)
m0, L0, F0 = 0.1, 200.0, 1e-5

# matrix elements and oscillator strengths by Gauss-Legendre quadrature
t, w = np.polynomial.legendre.leggauss(200)
z = L0*(t+1)/2; w = w*L0/2
chi = lambda n: np.sqrt(2/L0)*np.sin(n*pi*z/L0)
dchi = lambda n: np.sqrt(2/L0)*(n*pi/L0)*np.cos(n*pi*z/L0)
X8, D8 = matrices(8, L0)
for n in range(1, 9):
    for l in range(1, 9):
        xq = np.sum(w*chi(n)*(z-L0/2)*chi(l)); dq = np.sum(w*chi(n)*dchi(l))
        om = level(n, m0, L0)-level(l, m0, L0)
        assert abs(xq-x_formula(n, l, L0)) < 1e-10 and abs(xq-X8[n-1, l-1]) < 1e-10
        assert abs(dq+m0*om*xq) < 1e-12 and abs(dq-D8[n-1, l-1]) < 1e-12
        assert abs(2*m0*om*xq**2-f_formula(l, n)) < 1e-11
f12_quad = 2*m0*(level(2, m0, L0)-level(1, m0, L0))*np.sum(w*chi(1)*z*chi(2))**2
assert abs(f12_quad-256/(27*pi**2)) < 1e-12
sums = [sum(f_formula(l, n) for n in range(1, 20001)) for l in (1, 2, 3)]
assert max(abs(s-1) for s in sums) < 1e-10

# microscopic check of the 1/m coupling: V0 cos(2 pi z), N cells, free mass 1
V0 = 10.0
def band(k):
    G = 2*pi*np.arange(-10, 11)
    return eigh(np.diag((k+G)**2/2)+V0/2*(np.eye(21, k=1)+np.eye(21, k=-1)))[0][0]
m_cr = 1e-6/(2*(band(1e-3)-band(0.0)))
def crystal(N):
    M = 14*N; n = np.arange(1, M+1)[:, None]; l = n.T
    V = V0/2*((abs(n-l) == 2*N)*1.0-(n+l == 2*N)*1.0)
    E, U = eigh(np.diag(level(n[:, 0], 1.0, N))+V)
    X, D = matrices(M, float(N))
    f_free = 2*(E[1]-E[0])*(U[:, 1]@X@U[:, 0])**2
    return f_free, abs(U[:, 1]@D@U[:, 0])/(8/(3*N))
f20, r20 = crystal(20); f40, r40 = crystal(40)
err20, err40 = m_cr*f20-f12_quad, m_cr*f40-f12_quad
assert m_cr > 1.2 and abs(err40) < 1e-2 and 3 < err20/err40 < 5
assert abs(r40*m_cr-1) < 1e-2

# polarization rule on a 2D grid: twisted periodic x, hard walls in z, L=1
def two_dim(wxx, wzz, wxz, Nx=5, Nz=60):
    hz = 1/(Nz+1); ks = 2*pi*np.arange(-2, 3)+1.0
    U = np.exp(1j*np.outer(np.arange(Nx)/Nx, ks))/np.sqrt(Nx)
    Px = U@np.diag(ks)@U.conj().T
    up, dn, Iz, Ix = np.eye(Nz, k=1), np.eye(Nz, k=-1), np.eye(Nz), np.eye(Nx)
    Pz = -1j*(up-dn)/(2*hz); K = (2*Iz-up-dn)/hz**2
    H = lambda A: (wxx/2*np.kron((Px+A*Ix)@(Px+A*Ix), Iz)+wzz/2*np.kron(Ix, K)
                   + wxz*np.kron(Px+A*Ix, Pz))
    Z = np.kron(Ix, np.diag(hz*np.arange(1, Nz+1)))
    E, S = eigh(H(0.0))
    vx = S.conj().T@((H(0.1)-H(-0.1))/0.2)@S[:, 0]
    vz = S.conj().T@(1j*(H(0.0)@Z-Z@H(0.0)))@S[:, 0]
    kx = np.real(np.sum(S.conj()*(np.kron(Px, Iz)@S), axis=0))
    same = np.where(abs(kx-kx[0]) < 0.5)[0]; other = abs(kx-kx[0]) >= 0.5
    assert abs(kx[0]-1) < 1e-9
    assert np.sum(abs(vz[other])**2+abs(vx[other])**2) < 1e-14
    j = same[1]; om = E[j]-E[0]
    assert abs(vz[same[2]]) < 1e-9
    assert abs(om/(1.5*pi**2*wzz)-1) < 3e-3
    assert abs(2*abs(vz[j])**2/(wzz*om)-f12_quad) < 5e-3
    return np.sum(abs(vx[1:])**2), abs(vx[j]/vz[j])
leak, _ = two_dim(1.0, 1.0, 0.0)
assert leak < 1e-16
_, tilt_ratio = two_dim(1.0, 1.5, 0.3)
assert abs(tilt_ratio-0.3/1.5) < 1e-3

# Dalgarno-Lewis function: equation, walls, orthogonality, energy integral
zs, ms, Ls = sp.symbols('z m L', positive=True)
ns = sp.symbols('n', integer=True, positive=True)
q = ns*sp.pi/Ls; xs = zs-Ls/2; Nn = sp.sqrt(2/Ls)
chis = Nn*sp.sin(q*zs)
phi = -(ms*Nn/(2*q))*((xs**2-Ls**2/4)*sp.cos(q*zs)-xs/q*sp.sin(q*zs))
assert sp.simplify(sp.expand(sp.diff(phi, zs, 2)+q**2*phi-2*ms*xs*chis)) == 0
assert sp.simplify(phi.subs(zs, 0)) == 0 and sp.simplify(phi.subs(zs, Ls)) == 0
for n in (1, 2, 3):
    sub = {ns: n, ms: 1, Ls: 1}
    nodes = mp.linspace(0, 1, 5)
    e2 = mp.quad(sp.lambdify(zs, (chis*xs*phi).subs(sub), 'mpmath'), nodes)
    ov = mp.quad(sp.lambdify(zs, (chis*phi).subs(sub), 'mpmath'), nodes)
    state_sum = -sum(x_formula(n, k, 1)**2/(level(k, 1, 1)-level(n, 1, 1))
                     for k in range(1, 2001) if k != n)
    assert abs(e2-stark_coef(n)) < 1e-14 and abs(ov) < 1e-14
    assert abs(state_sum-stark_coef(n)) < 1e-14
share2 = x_formula(1, 2, 1)**2/(level(2, 1, 1)-level(1, 1, 1))/C

# finite differences and exact Airy levels in a field
def fd(m, L, F, nstates, N=4000):
    hz = L/(N+1); x = hz*np.arange(1, N+1)-L/2
    E, U = eigh_tridiagonal(1/(m*hz*hz)+F*x, -np.ones(N-1)/(2*m*hz*hz),
                            select='i', select_range=(0, nstates-1))
    return E, U.T@(x*U[:, 0])
def exact_shift(n, m, L, F):
    guess = mp.mpf(fd(m, L, F, n, 2000)[0][n-1])
    m, L, F = mp.mpf(m), mp.mpf(L), mp.mpf(F)
    u = 1/(m*L*L); s = mp.cbrt(2*m*F)
    def det(E):
        a, b = s*(-L/2-E/F), s*(L/2-E/F)
        return mp.airyai(a)*mp.airybi(b)-mp.airyai(b)*mp.airybi(a)
    a, b = guess-u/100, guess+u/100; fa, fb = det(a), det(b)
    assert fa*fb < 0
    for _ in range(30):
        if fa == fb or abs(b-a) < 1e-24*u: break
        a, fa, b = b, fb, b-fb*(b-a)/(fb-fa)
        fb = det(b)
    assert abs(b-guess) < u/100 and abs(b-a) < 1e-20*u
    return b-n*n*mp.pi**2*u/2

# fourth order by the Rayleigh-Schroedinger recursion, m=L=1
X, _ = matrices(300, 1.0); En = level(np.arange(1, 301), 1, 1)
R = np.r_[0, 1/(En[1:]-En[0])]
c1 = -R*X[:, 0]; c2 = -R*(X@c1); c3 = R*(-X@c2+(X[0]@c1)*c1)
D4 = X[0]@c3
Cmp = (15-mp.pi**2)/(24*mp.pi**4)
assert abs((exact_shift(1, 1, 1, 0.5)+Cmp/4)/0.5**4/D4-1) < 1e-3
assert abs(exact_shift(2, 1, 1, 0.5)/0.25/stark_coef(2)-1) < 1e-3
cases = [(0.1, 200, 1e-6), (0.2, 200, 1e-6), (0.1, 200, 2e-6), (0.1, 100, 1e-6)]
sh = [exact_shift(1, *cs) for cs in cases]
for (m, L, F), s in zip(cases, sh):
    lam = m*F*L**3
    assert abs(s*m*L*L/(-C*lam**2+D4*lam**4)-1) < 1e-6
expo = [float(mp.log(sh[1]/sh[0], 2)), float(mp.log(sh[2]/sh[0], 2)),
        float(mp.log(sh[0]/sh[3], 2))]
assert max(abs(a-b) for a, b in zip(expo, (1, 2, 4))) < 1e-3
a1 = -mp.airyaizero(1)
strong = exact_shift(1, 1, 1, 1000)+mp.pi**2/2+500
assert abs(strong/(a1*mp.cbrt(mp.mpf(1000)**2/2))-1) < 1e-10

# induced dipole and field-allowed 1->3 line, m=L=1
x13 = -sum(X[0, k]*X[k, 2]*(1/(En[k]-En[0])+1/(En[k]-En[2])) for k in range(1, 300, 2))
B13 = 2*(En[2]-En[0])*x13**2
Ew, xw = fd(1, 1, 0.5, 3)
assert abs(2*(Ew[2]-Ew[0])*xw[2]**2/(B13*0.25)-1) < 1e-3
assert abs(-xw[0]/0.5/(2*C)-1) < 2e-4
alpha_f = sum(f_formula(1, n)/(m0*(level(n, m0, L0)-level(1, m0, L0))**2)
              for n in range(2, 2001, 2))
alpha = 2*C*m0*L0**4
assert abs(alpha_f/alpha-1) < 1e-12

# worked example
lam0 = m0*F0*L0**3; unit = 1/(m0*L0**2)
E1, E2 = level(1, m0, L0), level(2, m0, L0); w21 = E2-E1
s2, s4 = -C*lam0**2*unit, D4*lam0**4*unit
ex1, ex2 = float(exact_shift(1, m0, L0, F0)), float(exact_shift(2, m0, L0, F0))
t2 = stark_coef(2)*lam0**2*unit
assert abs(ex1-s2-s4) < 0.05*abs(s4)
Ef, xf = fd(m0, L0, F0, 60); ff = 2*m0*(Ef-Ef[0])*xf**2
assert abs(ff.sum()-1) < 3e-5
exw = float(exact_shift(1, m0, 2*L0, F0))
assert abs(exw) < 0.9*16*abs(s2)

meV = Ha_eV*1e3
for l, n in ((1, 2), (1, 4), (1, 6), (2, 1), (2, 3)):
    print(f"f_{l}{n} = {f_formula(l, n):.6f}")
print("sum rules l=1,2,3: " + ", ".join(f"{s:.10f}" for s in sums))
print(f"|z_12|/L = {abs(x_formula(1, 2, 1)):.6f}")
print(f"C = {C:.7e}; share of n=2 term = {share2:.5f}")
print(f"level-2 coefficient = {stark_coef(2):.6e}; line = {stark_coef(2)+C:.6e}")
print(f"D = {D4:.5e}; D/C = {D4/C:.4e}; lam where quartic term is 1% of quadratic = {np.sqrt(0.01*C/D4):.2f}")
print(f"mixing F|z12|/w21 per unit lam = {abs(x_formula(1, 2, 1))/(1.5*pi**2):.6f}")
print(f"f_13/lam^2 = {B13:.4e}")
print("Airy exponents of m, F, L: " + ", ".join(f"{a:.4f}" for a in expo))
print(f"|a1| = {float(a1):.6f}; lam=1000: (E1+FL/2) mL^2 = {float(strong):.5f}")
print(f"crystal V0 = {V0} Ha, period 1 bohr: m = {m_cr:.5f} m0, 1/m = {1/m_cr:.5f}")
print(f"crystal N=20: f(m0) = {f20:.5f}, m f = {m_cr*f20:.5f}, p ratio = {r20:.5f}")
print(f"crystal N=40: f(m0) = {f40:.5f}, m f = {m_cr*f40:.5f}, p ratio = {r40:.5f}")
print(f"crystal error ratio N=20/N=40 = {err20/err40:.3f}")
print(f"tilted valley wzz=1.5, wxz=0.3 (1/m0): |vx/vz| = {tilt_ratio:.5f}")
print(f"example m = {m0} m0, L = {L0} bohr = {L0*bohr_nm:.3f} nm")
print(f"F = {F0:.1e} a.u. = {F0*field_kVcm:.2f} kV/cm, lam = {lam0:.3f}")
print(f"1/(mL^2) = {unit:.4e} Ha, FL = {F0*L0:.4e} Ha")
print(f"E1 = {E1:.6e} Ha, E2 = {E2:.6e} Ha")
print(f"w21 = {w21:.6e} Ha = {w21*meV:.2f} meV")
print(f"wavelength = {planck*clight/(w21*Ha_eV*qe)*1e6:.3f} micrometre")
print(f"|z12| = {abs(x_formula(1, 2, L0)):.4f} bohr, |p12| = {abs(D8[1, 0]):.6f} a.u.")
print(f"f12 with free mass = {f12_quad/m0:.4f}")
print(f"mixing F|z12|/w21 = {F0*abs(x_formula(1, 2, L0))/w21:.5f}")
print(f"alpha = {alpha:.5e} bohr^3")
print(f"<x>: -alpha F = {-alpha*F0:.4f} bohr, grid = {xf[0]:.4f} bohr")
print(f"dE1 second order = {s2:.6e} Ha = {s2*meV:.4f} meV")
print(f"dE1 fourth-order term = {s4:.4e} Ha, sum = {s2+s4:.6e} Ha")
print(f"dE1 exact = {ex1:.6e} Ha = {ex1*meV:.4f} meV, exact/second = {ex1/s2:.5f}")
print(f"dE2 second order = {t2:.5e} Ha, exact = {ex2:.5e} Ha")
print(f"line shift second order = {t2-s2:.5e} Ha = {(t2-s2)*meV:.4f} meV")
print(f"line shift exact = {ex2-ex1:.5e} Ha = {(ex2-ex1)*meV:.4f} meV")
print(f"in field: f12 = {ff[1]:.5f}, f13 = {ff[2]:.5f}, B lam^2 = {B13*lam0**2:.5f}")
print(f"in field: sum of f over 60 states = {ff.sum():.6f}")
print(f"L = {2*L0} bohr, lam = {8*lam0:.1f}: second order = {16*s2:.5e} Ha")
print(f"L = {2*L0} bohr: exact = {exw:.5e} Ha, exact/second = {exw/(16*s2):.4f}")
print(f"exact shift ratio on doubling L = {exw/ex1:.3f}")
print("OK")
```

Running it gives:

```
f_12 = 0.960675
f_14 = 0.030742
f_16 = 0.005445
f_21 = -0.960675
f_23 = 1.867552
sum rules l=1,2,3: 1.0000000000, 1.0000000000, 1.0000000000
|z_12|/L = 0.180127
C = 2.1945229e-03; share of n=2 term = 0.99868
level-2 coefficient = 6.544141e-04; line = 2.848937e-03
D = 1.77681e-07; D/C = 8.0966e-05; lam where quartic term is 1% of quadratic = 11.11
mixing F|z12|/w21 per unit lam = 0.012167
f_13/lam^2 = 9.0292e-05
Airy exponents of m, F, L: 0.9998, 1.9998, 3.9999
|a1| = 2.338107; lam=1000: (E1+FL/2) mL^2 = 185.57571
crystal V0 = 10.0 Ha, period 1 bohr: m = 1.54903 m0, 1/m = 0.64557
crystal N=20: f(m0) = 0.61757, m f = 0.95663, p ratio = 0.64284
crystal N=40: f(m0) = 0.61953, m f = 0.95966, p ratio = 0.64489
crystal error ratio N=20/N=40 = 3.999
tilted valley wzz=1.5, wxz=0.3 (1/m0): |vx/vz| = 0.20000
example m = 0.1 m0, L = 200.0 bohr = 10.584 nm
F = 1.0e-05 a.u. = 51.42 kV/cm, lam = 8.000
1/(mL^2) = 2.5000e-04 Ha, FL = 2.0000e-03 Ha
E1 = 1.233701e-03 Ha, E2 = 4.934802e-03 Ha
w21 = 3.701102e-03 Ha = 100.71 meV
wavelength = 12.311 micrometre
|z12| = 36.0253 bohr, |p12| = 0.013333 a.u.
f12 with free mass = 9.6067
mixing F|z12|/w21 = 0.09734
alpha = 7.02247e+05 bohr^3
<x>: -alpha F = -7.0225 bohr, grid = -6.9510 bohr
dE1 second order = -3.511237e-05 Ha = -0.9555 meV
dE1 fourth-order term = 1.8195e-07 Ha, sum = -3.493042e-05 Ha
dE1 exact = -3.493268e-05 Ha = -0.9506 meV, exact/second = 0.99488
dE2 second order = 1.04706e-05 Ha, exact = 1.02967e-05 Ha
line shift second order = 4.55830e-05 Ha = 1.2404 meV
line shift exact = 4.52294e-05 Ha = 1.2308 meV
in field: f12 = 0.95376, f13 = 0.00563, B lam^2 = 0.00578
in field: sum of f over 60 states = 0.999995
L = 400.0 bohr, lam = 64.0: second order = -5.61798e-04 Ha
L = 400.0 bohr: exact = -4.52011e-04 Ha, exact/second = 0.8046
exact shift ratio on doubling L = 12.939
OK
```
